\section*{Light-hole and split-off mixing along [001] and the leading light-hole nonparabolicity, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the coupled block and its energies}

\subsection{A p shell without spin--orbit coupling}

Consider the top of the valence band of a cubic semiconductor with the spin--orbit interaction switched off. At zero wave vector there are three degenerate orbital states, $X$, $Y$ and $Z$, which transform like the coordinates. Let the wave vector be $\mathbf k=(0,0,k)$, and define
\begin{equation}
\varepsilon=\frac{\hbar^2k^2}{2m_0},
\end{equation}
where $m_0$ is the free-electron mass. Energies $E$ are hole energies: they are counted downward from the valence edge, so that a hole band with positive mass has $E>0$. The electron energy relative to the edge is $-E$.

To second order in $k$, the energy matrix in the basis $X,Y,Z$ is proportional to $\varepsilon$. Symmetry makes it diagonal. A half turn about the $x$ axis sends $X\to X$, $Y\to-Y$, $Z\to-Z$ and $k\to-k$. It leaves $k^2$ unchanged but reverses the $XY$ and $XZ$ elements, which must therefore vanish. A half turn about $y$ removes the $YZ$ element in the same way. A quarter turn about $z$, followed in zincblende by a reflection $z\to-z$, exchanges $X$ and $Y$ up to a sign, so their diagonal elements are equal. Two numbers remain. They are written in terms of the Luttinger parameters $\gamma_1$ and $\gamma_2$:
\begin{equation}
E_Z=(\gamma_1+4\gamma_2)\varepsilon,\qquad
E_X=E_Y=(\gamma_1-2\gamma_2)\varepsilon .
\label{orb}
\end{equation}
With $\gamma_2>0$ and $\gamma_1>2\gamma_2$, which are assumed throughout, the orbital pointing along the motion is light and the two transverse orbitals are heavy. In this special case the bands are parabolas and there is no nonparabolicity at this order of the theory.

Spin--orbit coupling changes this. It favours states of definite total angular momentum, in which $Z$ is mixed with the transverse orbitals in fixed proportions. The kinetic energy favours pure orbitals. The light hole is a compromise whose composition depends on $k$. Its slope with respect to $\varepsilon$ is the average of the two orbital coefficients over that composition, so the slope changes with $k$ and the band is not a parabola.

\subsection{Adding the spin--orbit term}

The model keeps the six states made from the three orbitals and spin, with no strain and no external field. The spin--orbit term, in hole energy, is
\begin{equation}
H_{\rm so}=\frac{\Delta}{3}\left(1-\mathbf L\cdot\boldsymbol\sigma\right),
\label{hso}
\end{equation}
where $\mathbf L$ is the orbital angular momentum of the p shell in units of $\hbar$, $\boldsymbol\sigma$ are the Pauli matrices and $\Delta>0$ is the spin--orbit splitting. Since $\boldsymbol\sigma=2\mathbf S$ and $\mathbf J=\mathbf L+\mathbf S$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-l(l+1)-s(s+1)=j(j+1)-\tfrac{11}{4}.
\end{equation}
This equals $1$ for $j=3/2$ and $-2$ for $j=1/2$. Hence $H_{\rm so}$ is $0$ for the four $j=3/2$ states and $\Delta$ for the two $j=1/2$ states. The constant in \eqref{hso} places the zero of energy at the valence edge.

Define the transverse orbital
\begin{equation}
W=\frac{X+iY}{\sqrt2}.
\end{equation}
The phase convention is $L_zX=iY$, $L_zY=-iX$, and cyclic permutations of these. Then $L_zW=W$, so $W$ carries one unit of angular momentum along $z$, while $L_zZ=0$. The states $Z\!\uparrow$ and $W\!\downarrow$ both have $m_j=1/2$. The kinetic energy \eqref{orb} is unchanged by rotations about $z$, because $X$ and $Y$ have the same energy, and $H_{\rm so}$ is unchanged by all rotations. Their sum therefore conserves $m_j$. The six states separate as follows:
\begin{itemize}
\item $m_j=3/2$ contains $W\!\uparrow$ alone;
\item $m_j=1/2$ contains $Z\!\uparrow$ and $W\!\downarrow$;
\item the remaining three states are the time-reversed partners, with the same energies.
\end{itemize}

The single state $W\!\uparrow$ has $j=3/2$, so its spin--orbit energy is zero. It is the heavy hole,
\begin{equation}
E_{\rm HH}=(\gamma_1-2\gamma_2)\varepsilon .
\label{hh}
\end{equation}

For the pair, write
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+,
\end{equation}
with $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. The convention gives $L_xZ=-iY$ and $L_yZ=iX$, so
\begin{equation}
L_+Z=-iY+i(iX)=-(X+iY)=-\sqrt2\,W .
\end{equation}
Because $L_-$ is the adjoint of $L_+$, also $L_-W=-\sqrt2\,Z$. The diagonal term $L_z\sigma_z$ is $0$ for $Z\!\uparrow$ and $-1$ for $W\!\downarrow$. In the order $(Z\!\uparrow,W\!\downarrow)$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=
\begin{pmatrix}0&-\sqrt2\\-\sqrt2&-1\end{pmatrix}.
\label{ls}
\end{equation}
Its characteristic equation $\lambda^2+\lambda-2=0$ has the roots $1$ and $-2$, as required. For $\lambda=1$ the first row gives $-\sqrt2\,b=a$ for the amplitudes $(a,b)$; for $\lambda=-2$ it gives $b=\sqrt2\,a$. After normalization,
\begin{align}
|{\rm LH}\rangle&=\sqrt{\tfrac23}\,Z\!\uparrow-\sqrt{\tfrac13}\,W\!\downarrow,&
|{\rm SO}\rangle&=\sqrt{\tfrac13}\,Z\!\uparrow+\sqrt{\tfrac23}\,W\!\downarrow .
\label{states}
\end{align}
These are the light-hole state and the split-off state at the band edge.

\subsection{The two-by-two block}

The kinetic energy is diagonal in $Z\!\uparrow$ and $W\!\downarrow$, so its elements between the states \eqref{states} are weighted sums of the two orbital energies:
\begin{align}
\langle{\rm LH}|T|{\rm LH}\rangle&=\left[\tfrac23(\gamma_1+4\gamma_2)+\tfrac13(\gamma_1-2\gamma_2)\right]\varepsilon=(\gamma_1+2\gamma_2)\varepsilon,\\
\langle{\rm SO}|T|{\rm SO}\rangle&=\left[\tfrac13(\gamma_1+4\gamma_2)+\tfrac23(\gamma_1-2\gamma_2)\right]\varepsilon=\gamma_1\varepsilon,\\
\langle{\rm LH}|T|{\rm SO}\rangle&=\tfrac{\sqrt2}{3}\left[(\gamma_1+4\gamma_2)-(\gamma_1-2\gamma_2)\right]\varepsilon=2\sqrt2\,\gamma_2\varepsilon .
\end{align}
Adding the spin--orbit energies $0$ and $\Delta$ gives
\begin{equation}
H=\begin{pmatrix}(\gamma_1+2\gamma_2)\varepsilon&2\sqrt2\,\gamma_2\varepsilon\\
2\sqrt2\,\gamma_2\varepsilon&\gamma_1\varepsilon+\Delta\end{pmatrix}.
\label{block}
\end{equation}
The sign of the off-diagonal element depends on the phases chosen for the states and does not affect the energies. The coupling comes from the difference between the two orbital energies; if $\gamma_2$ were zero, the kinetic energy would be the same for every orbital and could not mix states of different $j$.

The diagonal elements also confirm the meaning of the parameters. For $\mathbf k$ along $z$, the Luttinger Hamiltonian of the $j=3/2$ states is $(\gamma_1+\tfrac52\gamma_2)\varepsilon-2\gamma_2\varepsilon J_z^2$. It gives $(\gamma_1-2\gamma_2)\varepsilon$ for $m_j=\pm3/2$ and $(\gamma_1+2\gamma_2)\varepsilon$ for $m_j=\pm1/2$, in agreement with \eqref{hh} and \eqref{block}. The band-edge masses are therefore
\begin{equation}
\frac{m_0}{m_H}=\gamma_1-2\gamma_2,\qquad \frac{m_0}{m_L}=\gamma_1+2\gamma_2 .
\end{equation}

\subsection{Diagonalization}

The mean of the diagonal elements of \eqref{block} is $(\gamma_1+\gamma_2)\varepsilon+\Delta/2$. The difference, lower element minus upper, is $\Delta-2\gamma_2\varepsilon$. The eigenvalues of a real symmetric two-by-two matrix are the mean plus or minus half the root of the squared difference plus four times the squared coupling. With
\begin{align}
S^2&=(\Delta-2\gamma_2\varepsilon)^2+4(2\sqrt2\,\gamma_2\varepsilon)^2\nonumber\\
&=\Delta^2-4\gamma_2\varepsilon\Delta+4\gamma_2^2\varepsilon^2+32\gamma_2^2\varepsilon^2\nonumber\\
&=\Delta^2-4\gamma_2\varepsilon\Delta+36\gamma_2^2\varepsilon^2,
\label{S}
\end{align}
and $S>0$, the energies are
\begin{equation}
E_{\rm LH}=(\gamma_1+\gamma_2)\varepsilon+\frac{\Delta-S}{2},\qquad
E_{\rm SO}=(\gamma_1+\gamma_2)\varepsilon+\frac{\Delta+S}{2}.
\label{closed}
\end{equation}
For $\Delta=0$ one has $S=6\gamma_2\varepsilon$, and \eqref{closed} returns the orbital energies \eqref{orb}.

The separation of the two bands is $S$. Completing the square,
\begin{equation}
S^2=36\left(\gamma_2\varepsilon-\frac{\Delta}{18}\right)^2+\frac{8}{9}\Delta^2 ,
\end{equation}
so the bands never approach closer than $\sqrt{8/9}\,\Delta\approx0.94\,\Delta$. There is no sharp anticrossing along [001]; the composition changes gradually.

\subsection{A form suited to computation}

At small $k$ the difference $\Delta-S$ in \eqref{closed} subtracts two nearly equal numbers and loses digits. A form without this cancellation follows from measuring the energy from the heavy hole. In the orbital basis $(Z\!\uparrow,W\!\downarrow)$, equations \eqref{orb}, \eqref{hso} and \eqref{ls} give
\begin{equation}
H-E_{\rm HH}=\begin{pmatrix}6\gamma_2\varepsilon+\Delta/3&\sqrt2\,\Delta/3\\ \sqrt2\,\Delta/3&2\Delta/3\end{pmatrix}.
\label{offset}
\end{equation}
Its trace is $6\gamma_2\varepsilon+\Delta$. Its determinant is $4\gamma_2\varepsilon\Delta+2\Delta^2/9-2\Delta^2/9=4\gamma_2\varepsilon\Delta$. The two roots differ by $S$, so the larger root is $(6\gamma_2\varepsilon+\Delta+S)/2$, and the smaller one is the determinant divided by it:
\begin{equation}
E_{\rm LH}=(\gamma_1-2\gamma_2)\varepsilon+\frac{8\gamma_2\varepsilon\Delta}{\Delta+6\gamma_2\varepsilon+S}.
\label{stable}
\end{equation}
Every term is now positive. The formula also shows that the light hole lies above the heavy hole in hole energy for every $\varepsilon>0$, so sorting the energies identifies the bands correctly along this direction.

\subsection{Composition and the limit of large wave vector}

The weight $w$ of $|{\rm SO}\rangle$ in the light hole equals the derivative of $E_{\rm LH}$ with respect to the lower diagonal element of \eqref{block}, because a first-order change of a diagonal element shifts an eigenvalue by the change times the weight. Let $d$ be the difference of the diagonal elements and $V$ the coupling. Then $S=\sqrt{d^2+4V^2}$ and $\partial S/\partial d=d/S$, which gives
\begin{equation}
w=\frac12\left(1-\frac{\Delta-2\gamma_2\varepsilon}{S}\right).
\label{weight}
\end{equation}
For small $V/d$ this is $V^2/d^2$, which is $8\gamma_2^2\varepsilon^2/\Delta^2$ at leading order. The admixture grows as $k^4$.

When $\gamma_2\varepsilon\gg\Delta$, the upper diagonal element of \eqref{offset} is far above the lower one. The lower state is then nearly $W\!\downarrow$, and its distance from the heavy hole tends to $2\Delta/3$. The light hole becomes parallel to the heavy hole: both are made of transverse orbitals, with spin opposite to the orbital motion in one and along it in the other. The weight \eqref{weight} tends to $2/3$, the squared amplitude of $W\!\downarrow$ in $|{\rm SO}\rangle$. This limit describes the model. In a crystal, bands outside the six-state set can become important at such wave vectors.

\subsection{Numerical example}

Take the rounded parameters $\gamma_1=5.1$, $\gamma_2=1.6$ and $\Delta=0.11$ eV, which lie roughly in the regime of InP. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$ and $k=0.3$ nm$^{-1}$,
\begin{equation}
\varepsilon=0.0381\times0.09\ \text{eV}=3.429\ \text{meV}.
\end{equation}
The elements of \eqref{block} are then $8.3\,\varepsilon=28.46$ meV, $5.1\,\varepsilon+110\ \text{meV}=127.49$ meV, and a coupling of $2\sqrt2\times1.6\,\varepsilon=15.52$ meV. The separation is
\begin{equation}
S=\sqrt{(127.49-28.46)^2+4(15.52)^2}\ \text{meV}=103.78\ \text{meV}.
\end{equation}
The mean of the diagonal elements is $77.97$ meV, so the light hole lies at $26.09$ meV and the split-off hole at $129.86$ meV. The heavy hole lies at $1.9\,\varepsilon=6.52$ meV. Equation \eqref{weight} gives a split-off weight of $0.023$ in the light hole. An admixture of about two per cent lowers the light-hole energy by $28.46-26.09=2.37$ meV, or 8 per cent of the parabolic value.

\section{Second half: nonparabolicity, its range and its corrections}

\subsection{Results carried over}

Hole energies $E$ are counted downward from the valence edge, $\mathbf k$ lies along [001], and $\varepsilon=\hbar^2k^2/2m_0$. The Luttinger parameters are $\gamma_1$ and $\gamma_2$, and $\Delta$ is the spin--orbit splitting. Write $A=\gamma_1+2\gamma_2=m_0/m_L$ for the inverse light-hole mass at the band edge; the heavy-hole value is $m_0/m_H=\gamma_1-2\gamma_2$. In the six-band model the light hole and the split-off hole have diagonal energies $A\varepsilon$ and $\gamma_1\varepsilon+\Delta$ and coupling $2\sqrt2\,\gamma_2\varepsilon$. The light-hole energy is
\begin{equation}
E=(\gamma_1+\gamma_2)\varepsilon+\frac{\Delta-S}{2},\qquad
S=\sqrt{\Delta^2-4\gamma_2\varepsilon\Delta+36\gamma_2^2\varepsilon^2}.
\label{again}
\end{equation}
At the band edge the light hole has weight $2/3$ on the orbital $Z$ along the motion and $1/3$ on the transverse orbitals.

The six-band model has given the light-hole energy along [001] in closed form and shown that coupling to the split-off hole makes the band nonparabolic. What remains is to expand this energy in the wave vector, extract a nonparabolicity parameter, and examine its range and the corrections to it.
